# Why silicon oxidation switches at two different oxygen pressures: a numerical check

```python
# Hysteresis of silicon oxidation in a dilute gas layer.
# Result under test: bare silicon passivates at P_up = p0 + p_eq/(2r), while
# a sealed silica film is lost at a much lower bulk oxygen pressure P_down.
# P: bulk O2 pressure; p: O2 pressure at the surface; r = h_O/h_S.
# h_O, h_S: gas transfer coefficients of O2 and SiO (cm/s).
# K: p_SiO*sqrt(p) over silica; p_eq: SiO pressure over Si + SiO2.
# p0: O2 pressure over Si + SiO2; p_star: p at the gas-layer bound P_gas.
# Pi: oxygen permeability of silica (cm2/s), referred to gas density.
# a: length expressing the interface reaction in linear-parabolic growth.
# Pressures are in Torr and lengths in cm unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, solve_bvp
from scipy.optimize import brentq, minimize_scalar

TORR = const.torr
STD = 1e5 / TORR
KB_EV = const.k / const.e

# Rough typical inputs for silicon in an inert gas near atmospheric pressure
T = 1600.0
H_SIO2, S_SIO2 = -9.4, -1.8e-3      # eV, eV/K, formation
H_SIO, S_SIO = -1.1, 0.83e-3        # eV, eV/K, formation
D_O, D_S, delta = 3.5, 2.5, 1.0     # cm2/s, cm2/s, cm
total_pressure = 760.0
B_um2_h = 0.1                       # parabolic constant at 760 Torr O2
a = 15e-7                           # cm
N_ox, N_si = 2.2e22, 5.0e22         # formula units, atoms per cm3
stick_O, evap_S = 0.05, 0.01        # reaction and evaporation probabilities

h_O, h_S = D_O / delta, D_S / delta
r = h_O / h_S


def equilibria(temp):
    kt = KB_EV * temp
    g2 = H_SIO2 - temp * S_SIO2
    g1 = H_SIO - temp * S_SIO
    k_silica = STD**1.5 * np.exp((g2 - g1) / kt)
    k_silicon = STD**0.5 * np.exp(-g1 / kt)
    p_eq = STD * np.exp((g2 - 2 * g1) / (2 * kt))
    p0 = STD * np.exp(g2 / kt)
    return k_silica, k_silicon, p_eq, p0


K, K_si, p_eq, p0 = equilibria(T)
n_torr = TORR / (const.k * T) * 1e-6          # molecules/cm3 per Torr
B = B_um2_h * 1e-8 / 3600
Pi = B * N_ox / (2 * 760 * n_torr)
P_up = p0 + p_eq / (2 * r)
p_star = (K / (4 * r))**(2 / 3)
P_gas = 3 * p_star
x_star = Pi / (4 * h_O)
u0 = a / x_star
P_down = p_star * (u0**(2 / 3) + 2 * u0**(-1 / 3)) if u0 > 1 else P_gas

# The silicon and silica equilibria must cross at the three-phase point.
log_cross = brentq(lambda y: np.log(K_si) + y / 2 - np.log(K) + y / 2,
                   -150, 10)
assert abs(log_cross - np.log(p0)) < 1e-8
assert abs(K_si * np.exp(log_cross / 2) / p_eq - 1) < 1e-8


# Bare surface: solve the supply balance, then search for silica stability.
def bare_sio(P):
    # The square root of surface O2 is the positive root of a quadratic.
    b = K_si / (2 * r)
    root_p = 2 * P / (b + np.sqrt(b * b + 4 * P))
    return K_si * root_p


P_up_num = brentq(lambda P: bare_sio(P) - p_eq, 1e-8, 100)
assert abs(P_up_num / P_up - 1) < 1e-8


# Covered surface: minimize the bulk pressure needed for a steady film.
def least_supply(temp):
    k_t, _, _, p0_t = equilibria(temp)
    fit = minimize_scalar(
        lambda y: np.log(np.exp(y) + k_t / (2 * r) * np.exp(-y / 2)),
        bounds=(np.log(p0_t), np.log(100)), method="bounded",
        options={"xatol": 1e-9})
    return np.exp(fit.fun)


assert abs(least_supply(T) / P_gas - 1) < 1e-8

# Existence and width of the gas-layer loop on both sides of its limit.
y = np.logspace(0, 3, 200001)
for s_test in (1.5, 2.5, 50.0):
    width_num = (1 + s_test) / np.min(y + s_test / np.sqrt(y))
    width = (1 + s_test) / (3 * (s_test / 2)**(2 / 3))
    expected = width if s_test > 2 else 1.0
    assert abs(width_num / expected - 1) < 1e-6


# Film dynamics from separate oxygen and silica fluxes.
def surface_oxygen(x, P, a_film):
    top = P + (K / (2 * r))**(2 / 3)

    def balance(p):
        return (h_O * (P - p) + 0.5 * h_S * K / np.sqrt(p)
                - Pi * p / (x + a_film))
    return brentq(balance, 1e-6 * top, top, xtol=1e-20, rtol=1e-13)


def film_rate(x, P, a_film):
    x = max(x, 0.0)
    p = surface_oxygen(x, P, a_film)
    gain = Pi * p / (x + a_film)
    loss = h_S * K / np.sqrt(p)
    return n_torr * (gain - loss) / N_ox


def evolve(x_start, P, a_film, t_end):
    def gone(t, state):
        return state[0]
    gone.terminal = True
    gone.direction = -1
    scale = max(a_film, x_star)
    run = solve_ivp(lambda t, z: [film_rate(z[0] * scale, P, a_film) / scale],
                    (0, t_end), [x_start / scale], method="LSODA",
                    events=gone, rtol=1e-8, atol=1e-9)
    assert run.success
    return run.y[0, -1] * scale, run.t[-1], len(run.t_events[0]) > 0


def steady_film(P, a_film):
    p = brentq(lambda q: q + K / (2 * r * np.sqrt(q)) - P,
               p_star, P, xtol=1e-20, rtol=1e-13)
    return x_star * (p / p_star)**1.5 - a_film, p


P_down_num = brentq(lambda P: film_rate(0, P, a), P_gas, P_up,
                    xtol=1e-16, rtol=1e-12)
assert abs(P_down_num / P_down - 1) < 1e-7
x_expected, _ = steady_film(1.2 * P_down, a)
for x_start in (1e-7, 20e-7):
    x_end, _, lost = evolve(x_start, 1.2 * P_down, a, 1e10)
    assert not lost and abs(x_end / x_expected - 1) < 1e-4
assert evolve(5e-7, 0.8 * P_down, a, 1e11)[2]

# A fast interface reaction must expose the fold and an unstable thin film.
a_open = 0.2 * x_star
P_test = 3.1 * p_star
x_open, _ = steady_film(P_test, a_open)
x_end, _, lost = evolve(0.6 * x_star, P_test, a_open, 1e6)
assert not lost and abs(x_end / x_open - 1) < 1e-4
assert evolve(0.15 * x_star, P_test, a_open, 1e6)[2]
assert evolve(4.8 * x_star, 2.9 * p_star, a_open, 1e6)[2]

# Apparent energies from numerical thresholds at neighbouring temperatures.
T1, T2 = T - 2, T + 2
inverse_step = 1 / (KB_EV * T1) - 1 / (KB_EV * T2)


def passivation_pressure(temp):
    _, _, pe, po = equilibria(temp)
    return po + pe / (2 * r)


E_up = np.log(passivation_pressure(T2) / passivation_pressure(T1))
E_up /= inverse_step
E_gas = np.log(least_supply(T2) / least_supply(T1)) / inverse_step
assert abs(E_up - (2 * H_SIO - H_SIO2) / 2) < 1e-5
assert abs(E_gas - 2 * (H_SIO - H_SIO2) / 3) < 1e-5


# Diffusion through the gas layer with a first-order SiO smoke sink.
def smoke_factor(m):
    def equations(z, v):
        sink = m * m * v[0]
        return np.vstack((v[1], sink, v[3], sink / (2 * r)))

    def boundary(left, right):
        return np.array([left[0] - 1, right[0], left[2],
                         2 * r * left[3] + left[1]])
    z = np.linspace(0, 1, 41)
    guess = np.vstack((1 - z, -np.ones_like(z), z / (2 * r),
                       np.ones_like(z) / (2 * r)))
    sol = solve_bvp(equations, boundary, z, guess, tol=1e-8)
    assert sol.success
    return 2 * r * sol.y[2, -1]


assert abs(smoke_factor(0.0) - 1) < 1e-6
smoke = smoke_factor(1.0)
assert abs(smoke - (2 / np.tanh(1.0) - 1)) < 1e-6
assert abs(smoke_factor(2.0) - (4 / np.tanh(2.0) - 1)) < 1e-6

# The same bulk pressure must support both surface states.
P_mid = 0.01
sio_bare = bare_sio(P_mid)
x_mid, p_mid = steady_film(P_mid, a)
sio_covered = K / np.sqrt(p_mid)
assert P_down < P_mid < P_up
assert sio_bare < p_eq and film_rate(5e-7, P_mid, a) > 0
active_loss = n_torr * h_S * sio_bare / N_si * 3600 * 1e4

# Sizes of neglected effects and the time needed to remove a film.
_, time_zero, lost_zero = evolve(1e-7, 0.0, a, 1e11)
_, time_half, lost_half = evolve(1e-7, P_down / 2, a, 1e11)
assert lost_zero and lost_half
z = np.linspace(0, 1, 10001)
supersaturation = np.max(p_eq * (1 - z) * np.sqrt(P_up * z)) / K
v_O = 100 * np.sqrt(const.k * T / (2 * np.pi * 32 * const.atomic_mass))
v_S = 100 * np.sqrt(const.k * T / (2 * np.pi * 44 * const.atomic_mass))
hole_fraction = h_O / (stick_O * v_O)
evap_resistance = h_S / (evap_S * v_S)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Temperature", T, "K")
show("SiO2 formation enthalpy", H_SIO2, "eV")
show("SiO2 formation entropy", S_SIO2 * 1000, "meV/K")
show("SiO formation enthalpy", H_SIO, "eV")
show("SiO formation entropy", S_SIO * 1000, "meV/K")
show("O2 diffusivity", D_O, "cm2/s")
show("SiO diffusivity", D_S, "cm2/s")
show("Gas-layer thickness", delta, "cm")
show("Transfer ratio r", r)
show("Total gas pressure", total_pressure, "Torr")
show("Parabolic constant at 760 Torr O2", B_um2_h, "um2/h")
show("Interface-reaction length a", a * 1e7, "nm")
show("SiO2 number density", N_ox, "cm^-3")
show("Si number density", N_si, "cm^-3")
show("Silica dissociation constant K", K, "Torr^1.5")
show("SiO pressure p_eq over Si+SiO2", p_eq, "Torr")
show("O2 pressure p0 over Si+SiO2", p0, "Torr")
show("Loop parameter s", p_eq / (2 * r * p0))
show("Oxygen permeability Pi", Pi, "cm2/s")
show("Fold surface pressure p_star", p_star, "Torr")
show("Fold thickness x_star", x_star * 1e7, "nm")
show("Ratio a/x_star", u0)
show("Active-to-passive P_up", P_up, "Torr")
show("Active-to-passive P_up", P_up * TORR, "Pa")
show("Gas-layer lower bound P_gas", P_gas, "Torr")
show("Passive-to-active P_down", P_down, "Torr")
show("Passive-to-active P_down", P_down * TORR, "Pa")
show("Loop ratio P_up/P_down", P_up / P_down)
show("Gas-only loop ratio P_up/P_gas", P_up / P_gas)
show("Example bulk O2 pressure", P_mid, "Torr")
show("Bare-surface SiO at example P", sio_bare, "Torr")
show("Covered-surface SiO at example P", sio_covered, "Torr")
show("Covered-surface O2 at example P", p_mid, "Torr")
show("Steady silica film at example P", x_mid * 1e7, "nm")
show("Active Si recession at example P", active_loss, "um/h")
show("Steady film at 1.2 P_down", x_expected * 1e7, "nm")
show("Apparent energy of P_up", E_up, "eV")
show("Apparent energy of P_gas", E_gas, "eV")
for temp in (1400.0, 1500.0):
    up, gas = passivation_pressure(temp), least_supply(temp)
    print(f"At {temp:.0f} K: P_up {up:.3g} Torr, P_gas {gas:.3g} Torr, "
          f"ratio {up / gas:.3g}")
show("Time to strip 1 nm at P=0", time_zero / 3600, "h")
show("Time to strip 1 nm at P_down/2", time_half / 3600, "h")
show("Gas-layer diffusion time", delta**2 / D_O, "s")
show("P_up factor for smoke with m=1", smoke)
show("Peak gas supersaturation at P_up", supersaturation)
show("SiO share of total pressure at P_up", 100 * p_eq / total_pressure, "%")
show("Assumed O2 reaction probability", stick_O)
show("Bare area halving surface O2 if no SiO redeposits", 100 * hole_fraction, "%")
show("Assumed SiO evaporation probability", evap_S)
show("Evaporation/gas resistance ratio", 100 * evap_resistance, "%")
print("done: every assertion held")
```

Running it gives:

```
Temperature: 1600 K
SiO2 formation enthalpy: -9.4 eV
SiO2 formation entropy: -1.8 meV/K
SiO formation enthalpy: -1.1 eV
SiO formation entropy: 0.83 meV/K
O2 diffusivity: 3.5 cm2/s
SiO diffusivity: 2.5 cm2/s
Gas-layer thickness: 1 cm
Transfer ratio r: 1.4
Total gas pressure: 760 Torr
Parabolic constant at 760 Torr O2: 0.1 um2/h
Interface-reaction length a: 15 nm
SiO2 number density: 2.2e+22 cm^-3
Si number density: 5e+22 cm^-3
Silica dissociation constant K: 2.651e-09 Torr^1.5
SiO pressure p_eq over Si+SiO2: 1.796 Torr
O2 pressure p0 over Si+SiO2: 2.178e-18 Torr
Loop parameter s: 2.946e+17
Oxygen permeability Pi: 6.662e-10 cm2/s
Fold surface pressure p_star: 6.074e-07 Torr
Fold thickness x_star: 0.0004758 nm
Ratio a/x_star: 3.152e+04
Active-to-passive P_up: 0.6416 Torr
Active-to-passive P_up: 85.54 Pa
Gas-layer lower bound P_gas: 1.822e-06 Torr
Passive-to-active P_down: 0.0006062 Torr
Passive-to-active P_down: 0.08082 Pa
Loop ratio P_up/P_down: 1058
Gas-only loop ratio P_up/P_gas: 3.521e+05
Example bulk O2 pressure: 0.01 Torr
Bare-surface SiO at example P: 0.028 Torr
Covered-surface SiO at example P: 2.651e-08 Torr
Covered-surface O2 at example P: 0.01 Torr
Steady silica film at example P: 990.1 nm
Active Si recession at example P: 0.3042 um/h
Steady film at 1.2 P_down: 4.718 nm
Apparent energy of P_up: 3.6 eV
Apparent energy of P_gas: 5.533 eV
At 1400 K: P_up 0.0154 Torr, P_gas 5.9e-09 Torr, ratio 2.61e+06
At 1500 K: P_up 0.113 Torr, P_gas 1.26e-07 Torr, ratio 8.97e+05
Time to strip 1 nm at P=0: 15 h
Time to strip 1 nm at P_down/2: 404.5 h
Gas-layer diffusion time: 0.2857 s
P_up factor for smoke with m=1: 1.626
Peak gas supersaturation at P_up: 2.089e+08
SiO share of total pressure at P_up: 0.2364 %
Assumed O2 reaction probability: 0.05
Bare area halving surface O2 if no SiO redeposits: 0.2721 %
Assumed SiO evaporation probability: 0.01
Evaporation/gas resistance ratio: 1.14 %
done: every assertion held
```
